# Maximum entropy for spectral functions from imaginary-time Green's function data: test program

```python
"""Maximum-entropy analytic continuation, Rydberg atomic units (hbar = 1, energies in Ry).
Tests: (1) fermionic kernel against matrix exponentials for a Hubbard dimer;
(2) Gaussian likelihood (central limit, multivariate normal); (3) Poisson -> exp(alpha S);
(4) gradient and curvature of Q by finite differences; (5) maximum of Q found in the full
space without any SVD equals m*exp(V u) from the reduced (Bryan) equation;
(6) truncation bound; (7) controls that must leave the singular space."""
import numpy as np
from scipy import stats
from scipy.constants import k as k_B, e as q_e, physical_constants as pc
from scipy.linalg import expm, solve_triangular
from scipy.optimize import brentq

rng = np.random.default_rng(7)
Ry = pc['Rydberg constant times hc in J'][0]
temperature = 300.0
beta = Ry / (k_B * temperature)
def kernel(tau, om):
    return np.exp(-np.outer(tau, om)) / (1 + np.exp(-beta * om))
print(f"T = {temperature:.0f} K, kT = {1/beta:.6f} Ry, beta = {beta:.2f} 1/Ry")
print(f"rough gap scale 0.15 eV = {0.15*q_e/Ry:.4f} Ry")

# (1) Hubbard dimer, Jordan-Wigner modes 0,1 = up on sites 0,1; modes 2,3 = down
low, Zs, I2 = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
def mode(j):
    out = np.eye(1)
    for l in range(4):
        out = np.kron(out, Zs if l < j else low if l == j else I2)
    return out
c = [mode(j) for j in range(4)]
num = [x.T @ x for x in c]
hop, U_h, mu_h = 0.010, 0.030, 0.012
H = (-hop * (c[0].T @ c[1] + c[1].T @ c[0] + c[2].T @ c[3] + c[3].T @ c[2])
     + U_h * (num[0] @ num[2] + num[1] @ num[3]) - mu_h * sum(num))
E, P = np.linalg.eigh(H)
H = H - E[0] * np.eye(16); E = E - E[0]
tt = np.linspace(0, beta, 5)
g_def = np.array([np.trace(expm(-(beta - t) * H) @ c[0] @ expm(-t * H) @ c[0].T)
                  for t in tt]) / np.trace(expm(-beta * H))
bz = np.exp(-beta * E)
wts = (bz[:, None] + bz[None, :]) * (P.T @ c[0] @ P)**2 / bz.sum()
g_leh = kernel(tt, (E[None, :] - E[:, None]).ravel()) @ wts.ravel()
assert np.abs(g_def - g_leh).max() < 1e-10 and abs(g_def[0] + g_def[-1] - 1) < 1e-10
print(f"dimer t={hop} U={U_h} mu={mu_h} Ry: g(beta/2) trace {g_def[2]:.8f}, kernel {g_leh[2]:.8f}")

# (2) exact density of the mean of M exponential samples against Gaussian + first correction
z = np.linspace(-4, 4, 401); M = 10000
dev = stats.gamma.pdf(1 + z / np.sqrt(M), a=M, scale=1 / M) / np.sqrt(M) - stats.norm.pdf(z)
assert np.abs(np.sqrt(M) * dev - (z**3 - 3 * z) * stats.norm.pdf(z) / 3).max() < 0.01
print(f"CLT, M = {M}: max density deviation from Gaussian = {np.abs(dev).max():.5f}")

# (3) exact Poisson log-probability against alpha*S - ln(2 pi n)/2
def entropy(f, m):
    return np.sum(f - m - f * np.log(f / m))
for n_q, mean in ((1, 1.25), (40, 50.0), (4000, 4050.0)):
    exact = stats.poisson.logpmf(n_q, mean)
    approx = entropy(np.array([float(n_q)]), mean) - 0.5 * np.log(2 * np.pi * n_q)
    assert abs(12 * n_q * (approx - exact) - 1) < 0.05 / n_q**2 + 1e-5
    print(f"Poisson n={n_q} mean={mean}: ln P exact {exact:.6f}, Stirling {approx:.6f}")

# worked example: inputs
Nw, N, wmax, sigma, rho = 121, 31, 0.06, 2e-4, 0.4
om = wmax * np.sinh(1.5 * np.linspace(-1, 1, Nw)) / np.sinh(1.5)
w = np.zeros(Nw); w[1:] += np.diff(om) / 2; w[:-1] += np.diff(om) / 2
f_true = w * (0.55 * stats.norm.pdf(om, -0.020, 0.006) + 0.45 * stats.norm.pdf(om, 0.016, 0.005))
m = w * stats.norm.pdf(om, 0, 0.025); m /= m.sum()
tau = np.linspace(0, beta, N)
K = kernel(tau, om)
C = sigma**2 * rho**np.abs(np.subtract.outer(np.arange(N), np.arange(N)))
L = np.linalg.cholesky(C)
xi = rng.standard_normal(N); xi *= np.sqrt(N) / np.linalg.norm(xi)   # chi2(true) = N
g = K @ f_true + L @ xi
print("true A: Gaussians (centre, width, weight) (-0.020,0.006,0.55), (0.016,0.005,0.45) Ry")
print(f"grid: {Nw} freq., om = {wmax} sinh(1.5x)/sinh(1.5) Ry; N = {N} times; beta*wmax = {beta*wmax:.2f}")
print(f"sigma = {sigma}, rho = {rho}, default model width 0.025 Ry (normalised on grid)")
print(f"grid weights: centre {w[Nw//2]:.6f} Ry, next to edge {w[1]:.6f} Ry")
print(f"data g(0), g(beta/2), g(beta) = {g[0]:.5f}, {g[N//2]:.5f}, {g[-1]:.5f}")

def whiten(Cm, X):
    return solve_triangular(np.linalg.cholesky(Cm), X, lower=True)
Kw, gw = whiten(C, K), whiten(C, g)
def chi2(f):
    return np.sum((Kw @ f - gw)**2)
mvn = stats.multivariate_normal(mean=g, cov=C)
assert abs(mvn.logpdf(K @ m) - mvn.logpdf(g) + chi2(m) / 2) < 1e-8 * chi2(m)
print(f"chi2(default) = {chi2(m):.4e}, chi2(true) = {chi2(f_true):.4f}")

# (4) finite differences along a random direction
f0 = m * np.exp(0.5 * rng.standard_normal(Nw)); v = f0 * rng.standard_normal(Nw); h = 1e-4
Sp, S0, Sm = entropy(f0 + h * v, m), entropy(f0, m), entropy(f0 - h * v, m)
assert abs((Sp - Sm) / (2 * h) + np.log(f0 / m) @ v) < 1e-7
assert abs((Sp - 2 * S0 + Sm) / h**2 + np.sum(v**2 / f0)) < 1e-5
h = 1e-2
Lp, L0, Lm = chi2(f0 + h * v) / 2, chi2(f0) / 2, chi2(f0 - h * v) / 2
assert np.isclose((Lp - Lm) / (2 * h), v @ K.T @ np.linalg.solve(C, K @ f0 - g), rtol=1e-6)
assert np.isclose((Lp - 2 * L0 + Lm) / h**2, (K @ v) @ np.linalg.solve(C, K @ v), rtol=1e-6)

def ascend(Q, step, x):
    """Damped Newton ascent; step returns direction, slope, max change of ln f."""
    for _ in range(600):
        d, slope, size = step(x)
        t, q0 = min(1.0, 3.0 / max(size, 1e-300)), Q(x)
        if slope > 1e-7 * (1 + abs(q0)):      # below this, rounding in Q can hide the gain
            while Q(x + t * d) < q0 + 1e-4 * t * slope and t > 1e-12:
                t /= 2
        x = x + t * d
        if size < 1e-7:
            return x
    raise AssertionError("Newton did not converge")

def full_solve(alpha, x0, Kw_, gw_):
    """Maximise Q over all x_i = ln(f_i/m_i); no SVD is used."""
    Mf = Kw_.T @ Kw_
    def Q(x):
        f = m * np.exp(x)
        return alpha * entropy(f, m) - 0.5 * np.sum((Kw_ @ f - gw_)**2)
    def step(x):
        f = m * np.exp(x)
        grad = -alpha * x - Kw_.T @ (Kw_ @ f - gw_)
        d = np.linalg.solve(alpha * np.eye(Nw) + Mf * f, grad)
        return d, grad @ (f * d), np.abs(d).max()
    return ascend(Q, step, x0)

# alpha from chi2 = N; chi2 must fall as alpha falls, and f -> m at large alpha
assert np.abs(full_solve(1e14, np.zeros(Nw), Kw, gw)).max() < 1e-4
a_hi = 1e7; x_hi = full_solve(a_hi, np.zeros(Nw), Kw, gw)
while True:
    a_lo = a_hi / np.sqrt(10); x_lo = full_solve(a_lo, x_hi, Kw, gw)
    assert chi2(m * np.exp(x_lo)) < chi2(m * np.exp(x_hi)) and a_lo > 1e-2
    if chi2(m * np.exp(x_lo)) < N:
        break
    a_hi, x_hi = a_lo, x_lo
alpha = np.exp(brentq(lambda la: chi2(m * np.exp(full_solve(np.exp(la), x_hi, Kw, gw))) - N,
                      np.log(a_lo), np.log(a_hi), xtol=1e-9))
x_start = x_hi + 0.5 * rng.standard_normal(Nw)      # maximum at a nearby alpha plus random noise, outside the singular space
x_full = full_solve(alpha, x_start, Kw, gw); f = m * np.exp(x_full)
Q_max = alpha * entropy(f, m) - chi2(f) / 2
for _ in range(50):
    ft = f * np.exp(1e-3 * rng.standard_normal(Nw))
    assert alpha * entropy(ft, m) - chi2(ft) / 2 < Q_max

# (5) reduced equation in the singular space of the unweighted kernel
U, sig, Vt = np.linalg.svd(K, full_matrices=False)
sgn = np.where(Vt[:, -1] < 0, -1.0, 1.0); U, Vt = U * sgn, Vt * sgn[:, None]
s = int(np.sum(sig > 1e-12 * sig[0])); assert s < N
V = Vt[:s].T; W = whiten(C, U[:, :s] * sig[:s]); Mred = W.T @ W
def bryan_solve(a, u0):
    def Q(u):
        fu = m * np.exp(V @ u)
        return a * entropy(fu, m) - 0.5 * np.sum((W @ (V.T @ fu) - gw)**2)
    def step(u):
        fu = m * np.exp(V @ u); Tm = V.T @ (fu[:, None] * V)
        b = -a * u - W.T @ (W @ (V.T @ fu) - gw)
        d = np.linalg.solve(a * np.eye(s) + Mred @ Tm, b)
        return d, (Tm @ b) @ d, np.abs(V @ d).max()
    return ascend(Q, step, u0)
u = np.zeros(s)
for a in np.geomspace(1e7, alpha, 14):
    u = bryan_solve(a, u)
def outside(x, B):
    return np.linalg.norm(x - B @ (B.T @ x))
y = np.linalg.solve(C, K @ f - g)
diff = np.abs(V @ u - x_full).max()
assert diff < 1e-5 and outside(x_full, V) < 1e-6
assert outside(x_start, V) > 1 and outside(np.log(f_true / m), V) > 1e-4
assert np.abs(V.T @ x_full + sig[:s] * (U[:, :s].T @ y) / alpha).max() < 1e-5
print(f"kept singular values s = {s} (sigma_k > 1e-12 sigma_1)")
for k in (1, 2, 3, 4, 5, 6, 8, 10, 12, 14, 16, s):
    print(f"k = {k:2d}: sigma_k = {sig[k-1]:.4e}, u_k = {u[k-1]:+.5e}")
print(f"alpha = {alpha:.3f}, S = {entropy(f, m):.5f}, chi2 = {chi2(f):.4f}, Q = {Q_max:.4f}")
print(f"sum f = {f.sum():.5f}, max alpha*f_i = {alpha*f.max():.3f}, |y| = {np.linalg.norm(y):.4e}")
print(f"max |ln f(full) - ln f(reduced)| = {diff:.1e}")
print(f"norm outside space: start {outside(x_start, V):.3f}, maximum {outside(x_full, V):.1e}, "
      f"true spectrum {outside(np.log(f_true/m), V):.2e}")

# (6) truncation bound (1e-7 allows for rounding in the solver)
for k in (6, 10, 14, 18):
    res, bound = outside(x_full, Vt[:k].T), sig[k] * np.linalg.norm(y) / alpha
    assert res <= bound + 1e-7
    print(f"truncate at {k}: outside norm {res:.3e} <= bound {bound:.3e}")
A, A_true, A_def = f / w, f_true / w, m / w
for lab, sel in (("lower", om < 0), ("upper", om > 0)):
    i, j = np.argmax(np.where(sel, A, 0)), np.argmax(np.where(sel, A_true, 0))
    print(f"{lab} peak: MaxEnt {om[i]:+.4f} Ry, {A[i]:.2f} 1/Ry; true {om[j]:+.4f} Ry, {A_true[j]:.2f} 1/Ry")
for target in (-0.04, -0.02, 0.0, 0.016, 0.04):
    i = np.argmin(np.abs(om - target))
    print(f"om = {om[i]:+.4f} Ry: (Vu) = {(V @ u)[i]:+.4f}, default {A_def[i]:.3f}, "
          f"MaxEnt {A[i]:.3f}, true {A_true[i]:.3f} 1/Ry")

# (7) controls on every fifth time: rank exactly 7
ix = np.arange(0, N, 5); C7 = C[np.ix_(ix, ix)]
K7w, g7w = whiten(C7, K[ix]), whiten(C7, g[ix])
def anneal(a_end):
    x = rng.standard_normal(Nw)
    for a in np.geomspace(1e7, a_end, 14):
        x = full_solve(a, x, K7w, g7w)
    return x
xa, xb = anneal(alpha), anneal(100 * alpha)
_, s7, V7 = np.linalg.svd(K[ix], full_matrices=False)
V7w = np.linalg.svd(K[ix] * w, full_matrices=False)[2]
r_a, r_b = outside(xa, V7.T), outside(xb, V7.T)
r_mix = outside(np.log(0.5 * np.exp(xa) + 0.5 * np.exp(xb)), V7.T)
r_w = outside(xa, V7w.T)
assert s7[-1] / s7[0] > 1e-6 and max(r_a, r_b) < 1e-7 and r_mix > 1e-4 and r_w > 1e-3
print(f"7-point subset: sigma_7/sigma_1 = {s7[-1]/s7[0]:.2e}, |ln(f/m)| = {np.linalg.norm(xa):.3f}")
print(f"outside norm: alpha {r_a:.1e}, 100 alpha {r_b:.1e}, equal mixture {r_mix:.3e}")
print(f"outside norm with SVD of weighted kernel K*w: {r_w:.3e}")
print("ALL CHECKS PASSED")
```

It prints:

```
T = 300 K, kT = 0.001900 Ry, beta = 526.29 1/Ry
rough gap scale 0.15 eV = 0.0110 Ry
dimer t=0.01 U=0.03 mu=0.012 Ry: g(beta/2) trace 0.02538938, kernel 0.02538938
CLT, M = 10000: max density deviation from Gaussian = 0.00184
Poisson n=1 mean=1.25: ln P exact -1.026856, Stirling -0.945795
Poisson n=40 mean=50.0: ln P exact -3.839719, Stirling -3.837636
Poisson n=4000 mean=4050.0: ln P exact -5.375904, Stirling -5.375883
true A: Gaussians (centre, width, weight) (-0.020,0.006,0.55), (0.016,0.005,0.45) Ry
grid: 121 freq., om = 0.06 sinh(1.5x)/sinh(1.5) Ry; N = 31 times; beta*wmax = 31.58
sigma = 0.0002, rho = 0.4, default model width 0.025 Ry (normalised on grid)
grid weights: centre 0.000705 Ry, next to edge 0.001620 Ry
data g(0), g(beta/2), g(beta) = 0.44910, 0.02431, 0.55069
chi2(default) = 1.1838e+06, chi2(true) = 31.0000
kept singular values s = 22 (sigma_k > 1e-12 sigma_1)
k =  1: sigma_k = 1.2835e+01, u_k = -1.78259e+01
k =  2: sigma_k = 1.0295e+01, u_k = -4.50826e+00
k =  3: sigma_k = 5.6606e+00, u_k = -9.76056e+00
k =  4: sigma_k = 3.0971e+00, u_k = -9.55367e+00
k =  5: sigma_k = 1.4812e+00, u_k = -2.79126e+01
k =  6: sigma_k = 6.5997e-01, u_k = -3.68595e+00
k =  8: sigma_k = 1.0385e-01, u_k = -1.02057e-01
k = 10: sigma_k = 1.2226e-02, u_k = +2.43800e-01
k = 12: sigma_k = 1.0789e-03, u_k = -1.28348e-03
k = 14: sigma_k = 7.1311e-05, u_k = -9.21888e-04
k = 16: sigma_k = 3.5226e-06, u_k = -6.34286e-06
k = 22: sigma_k = 6.8848e-11, u_k = +5.81072e-10
alpha = 292.938, S = -0.55805, chi2 = 31.0000, Q = -178.9755
sum f = 0.99995, max alpha*f_i = 9.133, |y| = 3.2333e+04
max |ln f(full) - ln f(reduced)| = 7.2e-11
norm outside space: start 4.639, maximum 1.7e-10, true spectrum 1.31e-01
truncate at 6: outside norm 1.558e+01 <= bound 2.997e+01
truncate at 10: outside norm 8.017e-02 <= bound 4.156e-01
truncate at 14: outside norm 2.585e-05 <= bound 1.815e-03
truncate at 18: outside norm 2.635e-07 <= bound 2.444e-06
lower peak: MaxEnt -0.0188 Ry, 36.54 1/Ry; true -0.0196 Ry, 36.50 1/Ry
upper peak: MaxEnt +0.0155 Ry, 34.83 1/Ry; true +0.0163 Ry, 35.84 1/Ry
om = -0.0400 Ry: (Vu) = -1.9885, default 4.500, MaxEnt 0.616, true 0.139 1/Ry
om = -0.0196 Ry: (Vu) = +1.1140, default 11.918, MaxEnt 36.310, true 36.501 1/Ry
om = +0.0000 Ry: (Vu) = -3.9381, default 16.223, MaxEnt 0.316, true 0.356 1/Ry
om = +0.0163 Ry: (Vu) = +0.9609, default 13.119, MaxEnt 34.296, true 35.844 1/Ry
om = +0.0400 Ry: (Vu) = -4.8139, default 4.500, MaxEnt 0.037, true 0.000 1/Ry
7-point subset: sigma_7/sigma_1 = 2.91e-03, |ln(f/m)| = 26.992
outside norm: alpha 2.6e-14, 100 alpha 7.8e-15, equal mixture 7.355e-01
outside norm with SVD of weighted kernel K*w: 1.210e+00
ALL CHECKS PASSED
```
